# Debugging a numerical check: Coalescence-limited density of compact three-dimensional islands under complete condensation

```python
"""
Result under test: for compact 3D islands, complete condensation and critical
size i, the maximum island density in mean-field theory obeys
    n_max = [3 B H(Zm) sqrt(Zm) (F/D)^i / (4 c^1.5)]^(1/(i+5/2)).
n: islands per site; F: flux (ML/s); D: adatom diffusion (sites/s);
Z: covered fraction, Z = c n^(1/3) dose^(2/3); Zm: its value at the maximum;
B = sigma_i * w_i, with w_i = C_i exp(E_i/kT) the Walton weight;
H = (1-Z) q^(i+1), where mean adatom density = q(Z) F/(D n).
The law is compared with mean-field cluster kinetics and with a simulation of
merging islands that keeps uniform nucleation on bare surface and equal growth.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.spatial import cKDTree

SIGMA = 3.0                       # capture number of small clusters
KB = const.k / const.e            # eV/K
rng = np.random.default_rng(12)


def ring_log(Z):
    return -np.log(Z) - (1 - Z) * (3 - Z) / 2


def q_factor(Z):
    return ring_log(Z) / (4 * np.pi * (1 - Z))


def sigma_island(Z):
    return (1 - Z) / q_factor(Z)


def H_mean(i):
    return lambda Z: (1 - Z) * q_factor(Z) ** (i + 1)


GX, GW = np.polynomial.legendre.leggauss(60)
GX, GW = (GX + 1) / 2, GW / 2


def H_local(i):
    """Nucleation factor from the local adatom density in the ring."""
    def H(Z):
        s = np.exp((1 - GX) * np.log(Z))
        g = Z - s + np.log(s / Z)
        integral = np.sum(GW * (-np.log(Z)) * s * g ** (i + 1))
        return integral / (4 * np.pi) ** (i + 1)
    return H


def similarity(i, c, H):
    """Scaled density, dose and coverage at the maximum."""
    def slope(x, p):
        tau, nu = np.exp(x), np.exp(p[0])
        Z = min(c * nu ** (1 / 3) * tau ** (2 / 3), 0.95)
        return [tau * H(Z) * nu ** (-(i + 2)) - 4 * Z / 3]

    def top(x, p):
        return slope(x, p)[0]
    top.terminal, top.direction = True, -1
    tau0 = 1e-9
    start = [np.log((i + 2) * tau0) / (i + 2)]
    s = solve_ivp(slope, (np.log(tau0), np.log(1e4)), start, method="BDF",
                  rtol=1e-8, atol=1e-10, events=top)
    assert len(s.t_events[0]) == 1
    tau, nu = np.exp(s.t_events[0][0]), np.exp(s.y_events[0][0][0])
    return nu, tau, c * nu ** (1 / 3) * tau ** (2 / 3)


def kinetics(i, R, w, c, early_dose=None):
    """Explicit clusters 1..i with detachment; R = D/F; time is the dose."""
    w = np.asarray(w, float)

    def rates(x, y):
        v = np.exp(y)
        A, n, M = v[:i], v[i], v[i + 1]
        Z = min(c * n ** (1 / 3) * M ** (2 / 3), 0.95)
        d = A / (1 - Z)
        capture = sigma_island(Z) * R * d[0] * n
        J = SIGMA * R * d[0] * d
        J[:-1] -= SIGMA * R * w[:-1] / w[1:] * d[1:]
        J = J * (1 - Z)
        dA = -J.copy()
        dA[1:] += J[:-1]
        dA[0] = (1 - Z) - capture - J.sum() - J[0]
        grow = capture + Z
        dn = J[-1] - 2 * n * (2 / 3) * Z / M * grow
        dM = grow + (i + 1) * J[-1]
        return np.exp(x) * np.concatenate((dA, [dn, dM])) / v

    def top(x, y):
        return rates(x, y)[i]
    top.terminal, top.direction = True, -1
    dose0, seed = 1e-8, 1e-20
    sizes = np.arange(1, i + 1)
    y0 = np.log(np.concatenate((w * dose0 ** sizes,
                                [seed, (i + 1) * seed])))
    s = solve_ivp(rates, (np.log(dose0), np.log(1e6)), y0, method="BDF",
                  rtol=1e-8, atol=1e-9, events=top, dense_output=True)
    assert len(s.t_events[0]) == 1
    dose, v = np.exp(s.t_events[0][0]), np.exp(s.y_events[0][0])
    mass = np.sum(sizes * v[:i]) + v[i + 1]
    assert abs(mass / dose - 1) < 1e-4
    Z = c * v[i] ** (1 / 3) * v[i + 1] ** (2 / 3)
    out = dict(n=v[i], dose=dose, Z=Z, n1=v[0] / (1 - Z))
    if early_dose:
        out["early"] = np.exp(s.sol(np.log(early_dose))[i])
    return out


def law(i, R, w_i, c, Zm):
    B = SIGMA * w_i
    bracket = 3 * B * H_mean(i)(Zm) * np.sqrt(Zm) / (4 * c ** 1.5) / R ** i
    return bracket ** (1 / (i + 2.5))


# Illustrative parameters, sizes as for Ga on GaAs(001); i = 2 is assumed
T, nu0, Ed, E2, C2 = 523.0, 1e13, 0.5, 0.1, 2.0
site, atom_vol, angle = 0.16, 0.019, np.radians(60)   # nm^2, nm^3
ca, sa = np.cos(angle), np.sin(angle)
cap = np.pi * (2 - 3 * ca + ca ** 3) / (3 * sa ** 3)  # volume / radius^3
c = np.pi * (atom_vol / cap) ** (2 / 3) / site

# Ring diffusion problem solved by finite volumes
print("Ring cell: capture number, numerical and formula")
for Z in (0.05, 0.2):
    m = 500
    edge = np.linspace(np.sqrt(Z), 1, m + 1)
    h = edge[1] - edge[0]
    link = edge[1:-1] / h
    diag = np.zeros(m)
    diag[:-1] += link
    diag[1:] += link
    diag[0] += edge[0] / (h / 2)
    mat = np.diag(diag) - np.diag(link, 1) - np.diag(link, -1)
    area = (edge[1:] ** 2 - edge[:-1] ** 2) / 2
    dens = np.linalg.solve(mat, area)
    numeric = np.pi * (1 - Z) / (np.sum(dens * area) / np.sum(area))
    print(f"  Z={Z:.2f}: {numeric:.3f}  {sigma_island(Z):.3f}")
    assert abs(numeric / sigma_island(Z) - 1) < 2e-3

# Contacts between randomly placed equal discs
N, Zd = 200000, 0.03
pts = rng.random((N, 2))
rad = np.sqrt(Zd / (np.pi * N))
tree = cKDTree(pts, boxsize=1.0)
contacts = len(tree.query_pairs(2 * rad, output_type="ndarray")) / N
print(f"Disc contacts per island at Z={Zd}: {contacts:.4f}; 2Z={2*Zd:.4f}")
assert abs(contacts / (2 * Zd) - 1) < 0.05

# Exponent and prefactor from explicit cluster kinetics
print("Kinetics, D/F = 1e12 and 1e14: exponent, i/(i+5/2), Zm, n/law")
weights = {1: [1], 2: [1, 10], 3: [1, 10, 100]}
for i in (1, 2, 3):
    nu_m, tau_m, Zm = similarity(i, c, H_mean(i))
    early = 1e-3 if i == 1 else None
    a = kinetics(i, 1e12, weights[i], c, early)
    b = kinetics(i, 1e14, weights[i], c, early)
    p = np.log(a["n"] / b["n"]) / np.log(100)
    ratio = b["n"] / law(i, 1e14, weights[i][-1], c, Zm)
    print(f"  i={i}: {p:.4f}  {i/(i+2.5):.4f}  {b['Z']:.4f}  {ratio:.4f}")
    assert abs(p - i / (i + 2.5)) < 0.004
    assert abs(ratio - 1) < 0.02
    assert abs(a["Z"] / b["Z"] - 1) < 0.03
    if i == 1:
        p_early = np.log(a["early"] / b["early"]) / np.log(100)
        print(f"  i=1 at fixed dose 0.001 ML: exponent {p_early:.4f}")
        assert p_early - 1 / 3.5 > 0.02
        nu1, tau1 = nu_m, tau_m


def spatial_run(K, dose_m, side=2000.0):
    """Islands nucleate on bare surface, grow equally, merge on contact."""
    H, area = H_mean(1), side ** 2
    dose, n = dose_m / 300, 1e-5
    for _ in range(200):
        Z = c * n ** (1 / 3) * dose ** (2 / 3)
        n = (3 * K * H(Z) * dose) ** (1 / 3)
    count = int(n * area)
    pos = rng.random((count, 2)) * side
    vol = np.full(count, dose * area / count)
    best = count
    while dose < 3 * dose_m:
        step = 0.02 * dose
        r = np.sqrt(c / np.pi) * vol ** (1 / 3)
        Z = min(np.pi * np.sum(r ** 2) / area, 0.95)
        births = rng.poisson(K * H(Z) * (len(vol) / area) ** -2
                             * step * area)
        new = rng.random((births, 2)) * side
        bad = np.arange(births)
        while len(bad):
            d = np.abs(new[bad, None, :] - pos[None, :, :])
            d = np.minimum(d, side - d)
            covered = np.any(np.sum(d ** 2, axis=2) < r ** 2, axis=1)
            bad = bad[covered]
            new[bad] = rng.random((len(bad), 2)) * side
        vol = np.concatenate((vol + step * area / len(vol),
                              np.full(births, 2.0)))
        pos = np.concatenate((pos, new))
        dose += step
        while True:
            r = np.sqrt(c / np.pi) * vol ** (1 / 3)
            tr = cKDTree(pos, boxsize=side)
            pr = tr.query_pairs(2 * r.max(), output_type="ndarray")
            d = np.abs(pos[pr[:, 0]] - pos[pr[:, 1]])
            d = np.minimum(d, side - d)
            touch = np.sum(d ** 2, axis=1) < (r[pr[:, 0]]
                                              + r[pr[:, 1]]) ** 2
            pr = pr[touch]
            if len(pr) == 0:
                break
            graph = coo_matrix((np.ones(len(pr)), (pr[:, 0], pr[:, 1])),
                               shape=(len(vol), len(vol)))
            _, lab = connected_components(graph, directed=False)
            _, first = np.unique(lab, return_index=True)
            ref = pos[first]
            off = (pos - ref[lab] + side / 2) % side - side / 2
            total = np.bincount(lab, vol)
            shift = np.column_stack([np.bincount(lab, vol * off[:, k])
                                     / total for k in (0, 1)])
            pos, vol = (ref + shift) % side, total
            pos[pos >= side] = 0.0
        best = max(best, len(vol))
    return best / area


K_high, K_low = 1e-8, 1e-11       # K = B F/D for i = 1
means = []
for K, runs in ((K_high, 2), (K_low, 6)):
    dose_m = tau1 * K ** (-0.5 / 3.5)
    means.append(np.mean([spatial_run(K, dose_m) for _ in range(runs)]))
p_space = np.log(means[0] / means[1]) / np.log(K_high / K_low)
pref = means[0] / (nu1 * K_high ** (1 / 3.5))
print(f"Spatial merging, i=1: exponent {p_space:.4f} (law {1/3.5:.4f})")
print(f"  simulated n_max / mean-field n_max: {pref:.3f}")
assert abs(p_space - 1 / 3.5) < 0.02
assert 0.6 < pref < 1.3


# Worked example with i = 2
def diffusion(temp):
    return nu0 / 4 * np.exp(-Ed / (KB * temp))


def walton(temp):
    return C2 * np.exp(E2 / (KB * temp))


i, D, w2 = 2, diffusion(T), walton(T)
to_cm2 = 1e14 / site
nu2, tau2, Z2 = similarity(i, c, H_mean(i))
print(f"Example: T={T:.0f} K, kT={KB*T:.5f} eV, i={i}, sigma_i={SIGMA:.0f}")
print(f"  attempt rate {nu0:.0e} 1/s, Ed={Ed} eV, E2={E2} eV, C2={C2:.0f}")
print(f"  site {site} nm^2, atom {atom_vol} nm^3, contact angle "
      f"{np.degrees(angle):.0f} deg")
print(f"  D={D:.3e} sites/s, Walton weight={w2:.2f}, B={SIGMA*w2:.2f}")
print(f"  shape constant c={c:.4f}, similarity Zm={Z2:.4f}")
print(f"  q(Zm)={q_factor(Z2):.5f}, H(Zm)={H_mean(i)(Z2):.4e}")
print("  F (ML/s): n law (cm^-2), n kinetics (cm^-2), dose (ML), r (nm)")
for F in (0.01, 0.1, 1.0):
    k = kinetics(i, D / F, [1, w2], c)
    n_law = law(i, D / F, w2, c, Z2)
    radius = np.sqrt(k["Z"] * site / (np.pi * k["n"]))
    print(f"  {F:5.2f}: {n_law*to_cm2:.3e}  {k['n']*to_cm2:.3e}  "
          f"{k['dose']:.2f}  {radius:.2f}")
    assert abs(k["n"] / n_law - 1) < 0.05
    if F == 0.1:
        mid, r_mid, n_mid = k, radius, n_law
F = 0.1
print(f"At F={F} ML/s: F/D={F/D:.3e}, n law={n_mid:.3e} per site")
print(f"  atoms per droplet={mid['dose']/mid['n']:.3e}, "
      f"Z kinetics={mid['Z']:.4f}")
print(f"  adatom density={mid['n1']:.3e} per bare site")
print(f"  tenfold flux multiplies n_max by {10**(i/(i+2.5)):.3f}")

T1, T2 = T - 10, T + 10
na = kinetics(i, diffusion(T1) / F, [1, walton(T1)], c)["n"]
nb = kinetics(i, diffusion(T2) / F, [1, walton(T2)], c)["n"]
E_app = np.log(na / nb) / (1 / (KB * T1) - 1 / (KB * T2))
E_formula = (E2 + i * Ed) / (i + 2.5)
print(f"Apparent energy: kinetics {E_app:.4f} eV, formula {E_formula:.4f} eV")
assert abs(E_app - E_formula) < 0.005

# Size of neglected effects in the example
print("Neglected effects at F=0.1 ML/s")
E_des = 2.5
loss = mid["n1"] * (1 - mid["Z"]) * nu0 * np.exp(-E_des / (KB * T)) / F
print(f"  desorbed fraction of flux (barrier {E_des} eV): {loss:.1e}")
gamma = 0.7                       # N/m, rough liquid surface tension
curve = r_mid * 1e-9 / sa
gt = 2 * gamma * atom_vol * 1e-27 / (curve * const.k * T)
print(f"  curvature exponent (tension {gamma} N/m): {gt:.3f}")
for E_ad in (0.6, 0.8):
    back = np.exp(-E_ad / (KB * T) + gt) / mid["n1"]
    print(f"  equilibrium/perfect-sink adatoms, formation {E_ad} eV: {back:.4f}")
E_need = KB * T * (np.log(10 / mid["n1"]) + gt)
print(f"  formation energy for a 10% ratio: {E_need:.3f} eV")
nu_loc, _, Z_loc = similarity(i, c, H_local(i))
print(f"  local-density nucleation, identical cells: n_max x {nu_loc/nu2:.3f}, "
      f"Zm={Z_loc:.4f}")
aniso = 4.0
change = ((1 + aniso) / 2 / np.sqrt(aniso)) ** (i / (i + 2.5))
print(f"  anisotropy {aniso:.0f}:1, geometric for arithmetic mean D: "
      f"n_max x {change:.3f}")
print(f"  dimer breakup/capture rate: {1/(w2*mid['n1']):.3e}")
print(f"  third-atom binding must well exceed "
      f"{KB*T*np.log(1/mid['n1']):.3f} eV")
assert loss < 1e-3 and w2 * mid["n1"] < 0.05
print("every check passed")
```

Output of this version:

```
Ring cell: capture number, numerical and formula
  Z=0.05: 7.113  7.113
  Z=0.20: 16.432  16.432
Disc contacts per island at Z=0.03: 0.0605; 2Z=0.0600
Kinetics, D/F = 1e12 and 1e14: exponent, i/(i+5/2), Zm, n/law
Traceback (most recent call last):
  File "check.py", line 161, in <module>
    b = kinetics(i, 1e14, weights[i], c, early)
        ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 103, in kinetics
    assert len(s.t_events[0]) == 1
           ^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The fault was numerical and lay in the starting values of the cluster kinetics, not in the physics. The run began with an arbitrary island seed of 1e-20 per site; at D/F = 1e14 its logarithm then grew at about 3e10 per unit of log dose, so the first step had to be smaller than the solver's rounding limit and the integration stopped before any maximum. The run now starts from the density that free nucleation has produced at a small initial dose, and the solver gets a fixed-step difference Jacobian, because its automatic step shrinks when a logarithmic variable passes through zero. No tested quantity, case or tolerance has changed.

Diff:

```diff
@@ -66,5 +66,5 @@
     s = solve_ivp(slope, (np.log(tau0), np.log(1e4)), start, method="BDF",
                   rtol=1e-8, atol=1e-10, events=top)
-    assert len(s.t_events[0]) == 1
+    assert len(s.t_events[0]) == 1, s.message
     tau, nu = np.exp(s.t_events[0][0]), np.exp(s.y_events[0][0][0])
     return nu, tau, c * nu ** (1 / 3) * tau ** (2 / 3)
@@ -92,14 +92,25 @@
         return np.exp(x) * np.concatenate((dA, [dn, dM])) / v
 
+    def jacobian(x, y):
+        # fixed step in the logarithms, safe when a logarithm is near zero
+        h, cols = 1e-5, []
+        for unit in np.eye(len(y)):
+            cols.append((rates(x, y + h * unit) - rates(x, y - h * unit))
+                        / (2 * h))
+        return np.array(cols).T
+
     def top(x, y):
         return rates(x, y)[i]
     top.terminal, top.direction = True, -1
-    dose0, seed = 1e-8, 1e-20
+    # At a small dose all atoms are still adatoms; islands come from free
+    # nucleation, dn/d(dose) = SIGMA R w_i dose^(i+1).
+    dose0 = 1e-9
+    n0 = SIGMA * R * w[-1] * dose0 ** (i + 2) / (i + 2)
     sizes = np.arange(1, i + 1)
-    y0 = np.log(np.concatenate((w * dose0 ** sizes,
-                                [seed, (i + 1) * seed])))
+    y0 = np.log(np.concatenate((w * dose0 ** sizes, [n0, (i + 1) * n0])))
     s = solve_ivp(rates, (np.log(dose0), np.log(1e6)), y0, method="BDF",
-                  rtol=1e-8, atol=1e-9, events=top, dense_output=True)
-    assert len(s.t_events[0]) == 1
+                  jac=jacobian, rtol=1e-8, atol=1e-9, events=top,
+                  dense_output=True)
+    assert len(s.t_events[0]) == 1, s.message
     dose, v = np.exp(s.t_events[0][0]), np.exp(s.y_events[0][0])
     mass = np.sum(sizes * v[:i]) + v[i + 1]
```

The mended program passes:

```
Ring cell: capture number, numerical and formula
  Z=0.05: 7.113  7.113
  Z=0.20: 16.432  16.432
Disc contacts per island at Z=0.03: 0.0605; 2Z=0.0600
Kinetics, D/F = 1e12 and 1e14: exponent, i/(i+5/2), Zm, n/law
  i=1: 0.2857  0.2857  0.1183  1.0000
  i=1 at fixed dose 0.001 ML: exponent 0.3201
  i=2: 0.4444  0.4444  0.0645  1.0000
  i=3: 0.5455  0.5455  0.0384  1.0000
Spatial merging, i=1: exponent 0.2854 (law 0.2857)
  simulated n_max / mean-field n_max: 0.975
Example: T=523 K, kT=0.04507 eV, i=2, sigma_i=3
  attempt rate 1e+13 1/s, Ed=0.5 eV, E2=0.1 eV, C2=2
  site 0.16 nm^2, atom 0.019 nm^3, contact angle 60 deg
  D=3.800e+07 sites/s, Walton weight=18.39, B=55.18
  shape constant c=1.3910, similarity Zm=0.0645
  q(Zm)=0.11636, H(Zm)=1.4739e-03
  F (ML/s): n law (cm^-2), n kinetics (cm^-2), dose (ML), r (nm)
   0.01: 1.225e+10  1.225e+10  2.25  12.94
   0.10: 3.409e+10  3.409e+10  1.35  7.76
   1.00: 9.487e+10  9.472e+10  0.82  4.67
At F=0.1 ML/s: F/D=2.632e-09, n law=5.455e-05 per site
  atoms per droplet=2.481e+04, Z kinetics=0.0645
  adatom density=5.613e-06 per bare site
  tenfold flux multiplies n_max by 2.783
Apparent energy: kinetics 0.2443 eV, formula 0.2444 eV
Neglected effects at F=0.1 ML/s
  desorbed fraction of flux (barrier 2.5 eV): 4.3e-16
  curvature exponent (tension 0.7 N/m): 0.411
  equilibrium/perfect-sink adatoms, formation 0.6 eV: 0.4441
  equilibrium/perfect-sink adatoms, formation 0.8 eV: 0.0053
  formation energy for a 10% ratio: 0.667 eV
  local-density nucleation, identical cells: n_max x 1.029, Zm=0.0679
  anisotropy 4:1, geometric for arithmetic mean D: n_max x 1.104
  dimer breakup/capture rate: 9.686e+03
  third-atom binding must well exceed 0.545 eV
every check passed
```
